# Appendix A. Hermiticity of the coupled nuclear operator in the Born–Huang expansion

Expanding a molecular wavefunction in electronic functions that depend on the nuclear positions adds two matrix terms to the nuclear Laplacian, a first-derivative coupling $2\mathbf F\cdot\nabla$ and a second-derivative coupling $G$. This appendix shows that their anti-Hermitian parts are equal and opposite, so that their sum is Hermitian for any finite number of retained electronic functions. The cancellation is then evaluated in Tully's dual avoided crossing model.

## A.1 Premises and conventions

**P1 (Hamiltonian).** The nuclei are described by $N$ Cartesian coordinates $R=(R_1,\dots,R_N)$ in an open region $\Omega$. A physical coordinate $X_a$ with mass $M_a$ enters as $R_a=\sqrt{M_a/M}\,X_a$, so that one reference mass $M$ serves for all coordinates. With $\partial_a=\partial/\partial R_a$ and $\nabla^2=\sum_a\partial_a^2$, the Hamiltonian is

$$H=-\frac{\hbar^2}{2M}\nabla^2+H_e(R). \tag{A1}$$

The operator $H_e(R)$ contains the electronic kinetic energy and all potential energy. It is Hermitian at each $R$ and contains no derivative with respect to $R$. The electronic inner product $\langle\cdot|\cdot\rangle$ is antilinear in its first argument and does not depend on $R$.

**P2 (electronic basis).** A finite number $n$ of time-independent electronic functions $\phi_i(R)$, real or complex, is retained. They are orthonormal at every point of $\Omega$:

$$\langle\phi_i(R)|\phi_j(R)\rangle=\delta_{ij},\qquad i,j=1,\dots,n. \tag{A2}$$

They are twice continuously differentiable with respect to $R$ in the electronic norm; any point at which the chosen functions lack this property is excluded from $\Omega$. They lie in the domain of $H_e$, and the Hermitian matrix $V_{ij}=\langle\phi_i|H_e\phi_j\rangle$ is continuous in $R$. The set need not be complete, and its members need not be eigenfunctions of $H_e$. If they are eigenfunctions, the basis is called adiabatic and $V$ is diagonal.

**P3 (nuclear functions).** Nuclear operators act on columns $u(R)$, $v(R)$ of $n$ complex, twice continuously differentiable functions that vanish outside a closed, bounded subset of $\Omega$. Their inner product is

$$(u,v)=\int_\Omega u^\dagger v\;d^NR. \tag{A3}$$

The adjoint of an operator $O$ is defined by $(u,Ov)=(O^\dagger u,v)$, and $O$ is called Hermitian if $(u,Ov)=(Ou,v)$, in both cases for all such columns. For multiplication by a matrix function of $R$, the adjoint is multiplication by the conjugate transpose, so one dagger serves for both. The Hermitian and anti-Hermitian parts of $O$ are $(O+O^\dagger)/2$ and $(O-O^\dagger)/2$.

For a vector $\mathbf F=(F^1,\dots,F^N)$ of $n\times n$ matrix functions, we write $\operatorname{div}\mathbf F=\sum_a(\partial_aF^a)$ for the matrix function obtained by differentiating $\mathbf F$ itself. The symbol $\nabla\cdot\mathbf F$ is reserved for the operator product, in which the derivative also acts on the column to its right. By the product rule,

$$(\nabla\cdot\mathbf F)\,v\equiv\sum_a\partial_a(F^av)=(\operatorname{div}\mathbf F)\,v+\mathbf F\cdot\nabla v. \tag{A4}$$

## A.2 The coupled nuclear operator

The Born–Huang expansion in the retained basis associates with each column $\chi$ the molecular function

$$\Psi_\chi=\sum_{j=1}^n\chi_j(R)\,\phi_j(R). \tag{A5}$$

Both factors in each term depend on $R$, so the Laplacian produces three terms:

$$\nabla^2(\chi_j\phi_j)=(\nabla^2\chi_j)\,\phi_j+2\,\nabla\chi_j\cdot\nabla\phi_j+\chi_j\,\nabla^2\phi_j. \tag{A6}$$

Define the matrices

$$F^a_{ij}=\langle\phi_i|\partial_a\phi_j\rangle,\qquad G_{ij}=\langle\phi_i|\nabla^2\phi_j\rangle,\qquad K_{ij}=\sum_a\langle\partial_a\phi_i|\partial_a\phi_j\rangle. \tag{A7}$$

By P2, $\mathbf F$ is continuously differentiable and $G$ and $K$ are continuous. Apply (A1) to (A5) and take the electronic inner product with $\phi_i$. Orthonormality reduces the first term of (A6) to $\nabla^2\chi_i$, the second term gives $\mathbf F$ and the third gives $G$. Since $H_e$ does not differentiate $\chi_j$, it contributes the matrix $V$. Hence $\langle\phi_i|H\Psi_\chi\rangle=(\mathcal H\chi)_i$, with

$$\mathcal H=-\frac{\hbar^2}{2M}\left(\nabla^2+\Lambda\right)+V,\qquad \Lambda=2\,\mathbf F\cdot\nabla+G. \tag{A8}$$

The nuclear equation of motion is defined by requiring the residual $i\hbar\,\partial_t\Psi_\chi-H\Psi_\chi$ to be orthogonal to every retained $\phi_i$. This gives $i\hbar\,\partial_t\chi=\mathcal H\chi$.

## A.3 Consequences of orthonormality

**Step 1: $\mathbf F$ is anti-Hermitian.** The right side of (A2) is constant and the inner product does not depend on $R$. Differentiation therefore gives

$$\langle\partial_a\phi_i|\phi_j\rangle+\langle\phi_i|\partial_a\phi_j\rangle=0.$$

The first term is the complex conjugate of $F^a_{ji}$ and the second is $F^a_{ij}$. Moreover, differentiation with respect to a real coordinate commutes with conjugate transposition. Thus

$$(F^a)^\dagger=-F^a,\qquad(\operatorname{div}\mathbf F)^\dagger=-\operatorname{div}\mathbf F. \tag{A9}$$

**Step 2: $K$ is Hermitian and positive semidefinite.** Exchanging the two arguments of an inner product conjugates it, so $K_{ji}^*=K_{ij}$. For any column $c$ of $n$ complex numbers,

$$c^\dagger Kc=\sum_a\Big\|\sum_jc_j\,\partial_a\phi_j\Big\|^2\ge0, \tag{A10}$$

where the double bars denote the electronic norm.

**Step 3: $G$ is fixed by $\operatorname{div}\mathbf F$ and $K$.** Differentiate the definition of $F^a_{ij}$ with respect to $R_a$ and sum over $a$. The derivative acts once on each side of the bracket:

$$(\operatorname{div}\mathbf F)_{ij}=\sum_a\langle\partial_a\phi_i|\partial_a\phi_j\rangle+\langle\phi_i|\nabla^2\phi_j\rangle=K_{ij}+G_{ij}.$$

In matrix form,

$$G=\operatorname{div}\mathbf F-K. \tag{A11}$$

By Steps 1 and 2 the conjugate transpose of this equation is $G^\dagger=-\operatorname{div}\mathbf F-K$. Subtracting and adding the two equations gives

$$G-G^\dagger=2\operatorname{div}\mathbf F,\qquad G+G^\dagger=-2K. \tag{A12}$$

The anti-Hermitian part of $G$ is therefore $\operatorname{div}\mathbf F$, and its Hermitian part is the negative semidefinite matrix $-K$. For real basis functions, (A9) makes each $F^a$ real and antisymmetric. Its diagonal then vanishes, and (A11) gives $G_{ii}=-K_{ii}$.

## A.4 Adjoint of the first-derivative coupling

**Step 4: a pointwise identity.** For two columns $u$ and $v$, the product rule gives

$$\partial_a(u^\dagger F^av)=(\partial_au)^\dagger F^av+u^\dagger(\partial_aF^a)\,v+u^\dagger F^a\partial_av.$$

By (A9), the first term on the right equals $-(F^a\partial_au)^\dagger v$. Summing over $a$ and rearranging,

$$u^\dagger(\mathbf F\cdot\nabla v)-(\mathbf F\cdot\nabla u)^\dagger v=\operatorname{div}(u^\dagger\mathbf Fv)-u^\dagger(\operatorname{div}\mathbf F)\,v. \tag{A13}$$

**Step 5: integration.** The vector field $u^\dagger\mathbf Fv$ is continuously differentiable and, by P3, vanishes outside a closed, bounded subset of $\Omega$. By the divergence theorem its divergence integrates to zero. Twice the integral of (A13) is then

$$(u,2\mathbf F\cdot\nabla v)-(2\mathbf F\cdot\nabla u,v)=-2\,\big(u,(\operatorname{div}\mathbf F)\,v\big). \tag{A14}$$

Moving $\operatorname{div}\mathbf F$ to the first argument changes its sign, by (A9). Together with (A4), this identifies the adjoint:

$$(\mathbf F\cdot\nabla)^\dagger=\mathbf F\cdot\nabla+\operatorname{div}\mathbf F=\nabla\cdot\mathbf F. \tag{A15}$$

The anti-Hermitian part of $2\mathbf F\cdot\nabla$ is thus $-\operatorname{div}\mathbf F$, a multiplication operator. For $G$, the first equation of (A12) gives the counterpart of (A14):

$$(u,Gv)-(Gu,v)=+2\,\big(u,(\operatorname{div}\mathbf F)\,v\big). \tag{A16}$$

**Step 6: the two terms separately.** If $\operatorname{div}\mathbf F$ vanishes throughout $\Omega$, (A14) and (A16) show that both terms are Hermitian. Suppose instead that some element $(\operatorname{div}\mathbf F)_{ij}$ is nonzero at a point. By continuity, its real part or its imaginary part keeps one sign in a small ball around that point. Let $f$ be a smooth real function that vanishes outside this ball and is not identically zero. Take $u=fe_i$ and $v=fe_j$, where $e_i$ and $e_j$ are unit columns. Then

$$\big(u,(\operatorname{div}\mathbf F)\,v\big)=\int_\Omega f^2\,(\operatorname{div}\mathbf F)_{ij}\;d^NR\ne0,$$

and both (A14) and (A16) are nonzero. Each of $2\mathbf F\cdot\nabla$ and $G$ is therefore Hermitian if and only if $\operatorname{div}\mathbf F=0$ throughout $\Omega$.

## A.5 Hermiticity of the sum

**Step 7: cancellation.** The right sides of (A14) and (A16) are equal and opposite, so adding the equations gives $(u,\Lambda v)=(\Lambda u,v)$. To display this in the operator itself, insert (A11) into $\Lambda$ and combine one of the two terms $\mathbf F\cdot\nabla$ with $\operatorname{div}\mathbf F$ by means of (A4):

$$\boxed{\;\Lambda=2\,\mathbf F\cdot\nabla+G=\mathbf F\cdot\nabla+\nabla\cdot\mathbf F-K=\Lambda^\dagger\;} \tag{A17}$$

The first two terms of the symmetric form are adjoints of each other by (A15), and $K$ is Hermitian by Step 2.

**Step 8: the full operator.** The Laplacian obeys Green's identity,

$$u^\dagger\nabla^2v-(\nabla^2u)^\dagger v=\operatorname{div}\!\left[u^\dagger\nabla v-(\nabla u)^\dagger v\right].$$

Equations (A12) and (A13) give $u^\dagger\Lambda v-(\Lambda u)^\dagger v=2\operatorname{div}(u^\dagger\mathbf Fv)$, and the Hermitian matrix $V$ drops out of the corresponding difference. Introduce the operator $\mathcal D=\nabla+\mathbf F$, with components $\mathcal D_a=\partial_a+F^a$. Since $2u^\dagger\mathbf Fv=u^\dagger\mathbf Fv-(\mathbf Fu)^\dagger v$ by (A9), the contributions combine into

$$u^\dagger\mathcal Hv-(\mathcal Hu)^\dagger v=-\frac{\hbar^2}{2M}\operatorname{div}\!\left[u^\dagger\mathcal Dv-(\mathcal Du)^\dagger v\right]. \tag{A18}$$

The right side integrates to zero under P3. Hence

$$\mathcal H=-\frac{\hbar^2}{2M}\left(\nabla^2+\mathbf F\cdot\nabla+\nabla\cdot\mathbf F\right)+\frac{\hbar^2}{2M}K+V \tag{A19}$$

is Hermitian under P1–P3. No step has used a completeness relation or an eigenvalue equation for the $\phi_i$, so the result holds for every $n$ and for adiabatic and non-adiabatic bases alike. The pointwise identities (A13) and (A18) do not use the vanishing of $u$ and $v$ outside a bounded set. The integrated statements therefore extend to any twice continuously differentiable columns for which the integrals converge and the surface terms of these two identities vanish.

**Step 9: replacements for $G$.** Let $X$ be any continuous matrix function. By (A14), the anti-Hermitian part of $2\mathbf F\cdot\nabla+X$ is $(X-X^\dagger)/2-\operatorname{div}\mathbf F$. The argument of Step 6 applies to this matrix function too, so

$$2\,\mathbf F\cdot\nabla+X\ \text{ is Hermitian}\iff X-X^\dagger=2\operatorname{div}\mathbf F. \tag{A20}$$

Deleting $K$ from (A19) corresponds to $X=\operatorname{div}\mathbf F$ and preserves Hermiticity. Deleting $G$ from (A8), or replacing it by its Hermitian part $-K$, destroys Hermiticity unless $\operatorname{div}\mathbf F$ vanishes throughout $\Omega$.

## A.6 The effect of truncation

Let $\Pi=\sum_{k=1}^n|\phi_k\rangle\langle\phi_k|$ be the projector on the retained space at a given $R$. Insert $1=\Pi+(1-\Pi)$ between the two derivatives in the definition of $K$. The part containing $\Pi$ is

$$\sum_a\sum_{k=1}^n\langle\partial_a\phi_i|\phi_k\rangle\langle\phi_k|\partial_a\phi_j\rangle=\sum_a\big[(F^a)^\dagger F^a\big]_{ij}=-(\mathbf F\cdot\mathbf F)_{ij},$$

where $\mathbf F\cdot\mathbf F=\sum_aF^aF^a$ and (A9) was used. Thus

$$K=-\mathbf F\cdot\mathbf F+Q,\qquad Q_{ij}=\sum_a\langle\partial_a\phi_i|(1-\Pi)|\partial_a\phi_j\rangle. \tag{A21}$$

Because $1-\Pi$ is an orthogonal projector, Step 2 can be repeated with $(1-\Pi)\,\partial_a\phi_j$ in place of $\partial_a\phi_j$. It shows that $Q$ is Hermitian and positive semidefinite, and that $Q=0$ if and only if every $\partial_a\phi_j$ lies in the retained space. Equation (A11) becomes

$$G=\operatorname{div}\mathbf F+\mathbf F\cdot\mathbf F-Q. \tag{A22}$$

Truncation enters this relation through $Q$, which belongs to the Hermitian part of $G$. The anti-Hermitian part is fixed by the couplings among the retained functions, whatever has been left out.

Expanding the square of $\mathcal D$ with (A4) gives

$$\mathcal D^2=\nabla^2+2\,\mathbf F\cdot\nabla+\operatorname{div}\mathbf F+\mathbf F\cdot\mathbf F.$$

Comparison with (A22) shows that $\nabla^2+\Lambda=\mathcal D^2-Q$, and hence

$$\mathcal H=-\frac{\hbar^2}{2M}\,\mathcal D^2+\frac{\hbar^2}{2M}\,Q+V. \tag{A23}$$

Each $\mathcal D_a$ is anti-Hermitian: $\partial_a$ by integration by parts, and $F^a$ by (A9). Consequently

$$(u,\mathcal Hv)=\frac{\hbar^2}{2M}\Big[\sum_a(\mathcal D_au,\mathcal D_av)+(u,Qv)\Big]+(u,Vv). \tag{A24}$$

For $u=v$ the square bracket is non-negative, so the expectation value of $\mathcal H$ is at least that of $V$ in any truncated basis. The two terms in the bracket are identified by splitting the derivative of (A5) into its components inside and outside the retained space:

$$\partial_a\Psi_v=\sum_i(\mathcal D_av)_i\,\phi_i+(1-\Pi)\sum_jv_j\,\partial_a\phi_j.$$

These components are orthogonal, and therefore

$$\sum_a(\mathcal D_au,\mathcal D_av)+(u,Qv)=\sum_a\int_\Omega\langle\partial_a\Psi_u|\partial_a\Psi_v\rangle\,d^NR. \tag{A25}$$

The term in $Q$ is thus the nuclear kinetic energy carried by the part of $\nabla\Psi$ that points out of the retained space.

## A.7 Change of basis

Let $U(R)$ be a twice continuously differentiable unitary matrix and set $\tilde\phi_j=\sum_i\phi_iU_{ij}$. The new functions satisfy P2, and the same molecular function is described by $\tilde\chi=U^\dagger\chi$. The definitions give

$$\tilde{\mathbf F}=U^\dagger\mathbf FU+U^\dagger\nabla U,\qquad\tilde Q=U^\dagger QU,\qquad\tilde V=U^\dagger VU. \tag{A26}$$

No derivative of $U$ appears in $\tilde Q$, because $1-\Pi$ annihilates the retained functions. Differentiating $U^\dagger U=1$ gives $\nabla U^\dagger=-U^\dagger(\nabla U)U^\dagger$, from which $\tilde{\mathcal D}\tilde\chi=U^\dagger\mathcal D\chi$. By (A23), $\tilde{\mathcal H}=U^\dagger\mathcal HU$.

The Hermiticity of the separate terms, in contrast, depends on the basis. Take $n=1$ and a real function, so that $\mathbf F=0$ and $G=-K$, and choose $U=e^{i\gamma(R)}$ with $\gamma$ real. Then

$$\tilde{\mathbf F}=i\nabla\gamma,\qquad\tilde G=i\nabla^2\gamma-|\nabla\gamma|^2-K.$$

A phase with $\nabla^2\gamma\ne0$ gives the two coupling terms the opposite anti-Hermitian parts $\mp i\nabla^2\gamma$, while their sum remains Hermitian.

## A.8 Conservation of the norm

Let $\chi$ be a solution of $i\hbar\,\partial_t\chi=\mathcal H\chi$ that is twice continuously differentiable in $R$. By (A2), its nuclear density is $\rho=\langle\Psi_\chi|\Psi_\chi\rangle=\chi^\dagger\chi$, and the equation of motion gives $i\hbar\,\partial_t\rho=\chi^\dagger\mathcal H\chi-(\mathcal H\chi)^\dagger\chi$. Setting $u=v=\chi$ in (A18) turns this into a continuity equation:

$$\partial_t\rho+\operatorname{div}\mathbf j=0,\qquad\mathbf j=\frac{\hbar}{M}\operatorname{Im}\big(\chi^\dagger\mathcal D\chi\big). \tag{A27}$$

The norm $(\chi,\chi)$ is constant whenever the flux of $\mathbf j$ through the boundary of $\Omega$, or at infinity, vanishes.

Now let $\chi$ evolve under the operator obtained by deleting $G$ from (A8), namely $\mathcal H_0=\mathcal H+(\hbar^2/2M)\,G$. The expression for $i\hbar\,\partial_t\rho$ gains the term $(\hbar^2/2M)\,\chi^\dagger(G-G^\dagger)\chi$. By (A12) this equals $(\hbar^2/M)\,\chi^\dagger(\operatorname{div}\mathbf F)\chi$, which is purely imaginary by (A9). With vanishing boundary flux,

$$\frac{d}{dt}(\chi,\chi)=\frac{\hbar}{M}\operatorname{Im}\big(\chi,(\operatorname{div}\mathbf F)\,\chi\big)\qquad\text{under }\mathcal H_0. \tag{A28}$$

## A.9 Numerical illustration: Tully's dual avoided crossing

The model has one nuclear coordinate $x$ on the real line and a two-dimensional electronic space. In a fixed orthonormal basis,

$$H_e=\begin{pmatrix}0&w\\w&\Delta\end{pmatrix},\qquad\Delta=E_0-Ae^{-Bx^2},\qquad w=Ce^{-Dx^2}. \tag{A29}$$

With the hartree $E_h$, the bohr $a_0$ and the electron mass $m_e$ as units, the assumed parameters are $A$ = 0.10 $E_h$, $B$ = 0.28 $a_0^{-2}$, $C$ = 0.015 $E_h$, $D$ = 0.06 $a_0^{-2}$, $E_0$ = 0.05 $E_h$ and $M$ = 2000 $m_e$. All numbers below belong to this model.

**Couplings.** The eigenvalues of (A29) are $(\Delta\mp\sqrt{\Delta^2+4w^2})/2$. Since $w>0$, the lower and upper eigenvectors can be written for all $x$ as

$$\phi_1=\begin{pmatrix}\cos\theta\\-\sin\theta\end{pmatrix},\qquad\phi_2=\begin{pmatrix}\sin\theta\\\cos\theta\end{pmatrix},\qquad\theta=\frac\pi4-\frac12\arctan\frac{\Delta}{2w}.$$

With a prime for $d/dx$, they obey $\phi_1'=-\theta'\phi_2$ and $\phi_2'=\theta'\phi_1$, where

$$\theta'=\frac{\Delta w'-w\Delta'}{\Delta^2+4w^2}=-\frac{2xw\,\big(D\Delta+ABe^{-Bx^2}\big)}{\Delta^2+4w^2}. \tag{A30}$$

A second differentiation gives $\phi_1''=-\theta''\phi_2-\theta'^2\phi_1$ and $\phi_2''=\theta''\phi_1-\theta'^2\phi_2$. The definitions (A7) then yield

$$F=\theta'J,\qquad G=\theta''J-\theta'^2\,\mathbb 1,\qquad K=\theta'^2\,\mathbb 1,\qquad J=\begin{pmatrix}0&1\\-1&0\end{pmatrix}. \tag{A31}$$

These matrices satisfy (A11) and (A12) with $\operatorname{div}\mathbf F=\theta''J$. Because $J^2=-\mathbb 1$, (A21) gives $Q=0$.

The diagonal elements of (A29) cross at $x=\pm x_c$, where $x_c=\sqrt{\ln(A/E_0)/B}$ = 1.57 $a_0$. At $+x_c$ the adiabatic gap is $2w$ = 0.0259 $E_h$ and the coupling is $\theta'$ = −0.852 $a_0^{-1}$.

**Matrix elements.** Place one normalized real Gaussian on each adiabatic state:

$$u=\begin{pmatrix}g_1\\0\end{pmatrix},\qquad v=\begin{pmatrix}0\\g_2\end{pmatrix},\qquad g_k=(2\pi\sigma^2)^{-1/4}\,e^{-(x-x_k)^2/4\sigma^2},$$

with $x_1$ = 2.5 $a_0$, $x_2$ = 1.5 $a_0$ and $\sigma$ = 0.5 $a_0$. The gap is continuous, positive and tends to $E_0$ at large $|x|$, so it is bounded away from zero. As $\Delta$, $w$ and their derivatives are bounded, so are $\theta'$ and $\theta''$. The surface terms therefore vanish for these Gaussians, and the extension in Step 8 applies. From (A31),

$$(u,2Fv')=2\int\theta'g_1g_2'\,dx,\qquad(2Fu',v)=-2\int\theta'g_1'g_2\,dx,$$

$$(u,Gv)=-(Gu,v)=S,\qquad S=\int\theta''g_1g_2\,dx.$$

Quadrature gives the following values, in units of $a_0^{-2}$.

| Operator $O$ | $(u,Ov)$ | $(Ou,v)$ | Difference |
|---|---|---|---|
| $2F\,d/dx$ | 0.4121 | 0.8261 | -0.4140 |
| $G$ | 0.2070 | -0.2070 | 0.4140 |
| $\Lambda$ | 0.6191 | 0.6191 | 0 |

The first two differences are $-2S$ and $+2S$, as (A14) and (A16) require. The symmetric form (A17) gives the common value in the last row without a second derivative of $\theta$. The diagonal matrix $K$ does not connect $u$ with $v$, and one integration by parts leaves

$$(u,\Lambda v)=\int\theta'\,(g_1g_2'-g_1'g_2)\,dx=\frac{x_2-x_1}{2\sigma^2}\int\theta'g_1g_2\,dx, \tag{A32}$$

which evaluates to 0.6191 $a_0^{-2}$.

The Laplacian and $V$ are also diagonal in the state index, so $(u,\mathcal Hv)=(\mathcal Hu,v)=-(\hbar^2/2M)(u,\Lambda v)$ = −4.21 meV. With $G$ deleted the two elements differ: $(u,\mathcal H_0v)$ = −2.80 meV and $(\mathcal H_0u,v)$ = −5.62 meV. For the normalized state $\chi=(u+iv)/\sqrt2$ one has $(\chi,\theta''J\chi)=iS$. By (A28), its norm under $\mathcal H_0$ initially grows at the rate $\hbar S/M$ = 4.28 ps$^{-1}$, whereas under $\mathcal H$ it is conserved.

**Truncation to the lower state.** If $\phi_1$ alone is retained, the matrices become the scalars $F=0$, $G=-\theta'^2$ and $K=Q=\theta'^2$. The element $K_{11}$ is the same as before, but in (A21) it now comes from $Q$ instead of $-\mathbf F\cdot\mathbf F$. Since $(g_1\phi_1)'=g_1'\phi_1-\theta'g_1\phi_2$, the nuclear kinetic energy given by (A24) and (A25) is

$$\frac{\hbar^2}{2M}\int\big\|(g_1\phi_1)'\big\|^2dx=\frac{\hbar^2}{8M\sigma^2}+\frac{\hbar^2}{2M}\int\theta'^2g_1^2\,dx.$$

The first term is 6.80 meV. The second, 0.965 meV, is the expectation value of the real, non-negative potential $\hbar^2\theta'^2/2M$, which is the form that the Hermitian coupling $-(\hbar^2/2M)\Lambda$ takes in this one-state basis.